**Three-omega slope and substrate thermal conductivity**

The program tests \(k=-I_0^3R_0R'/(8\pi L\,d\mathrm{Re}V_3/d\ln\omega)\), where \(k\) is the substrate conductivity, \(I_0\) the peak current, \(R_0\) the mean line resistance, \(R'\) its temperature derivative, \(L\) the line length and \(V_3\) the peak third-harmonic voltage. It asserts that the line-source solution satisfies the diffusion equation and carries the right flux, and that two integral forms of the strip average agree with each other and with the logarithmic limit. Further assertions cover the width correction, the isothermal strip, the back-face images, the end term and the mean temperature of a fin cooled at both ends. A simulation of the periodic heating tests the mixing factor and the first correction from the changing resistance. For a copper line on rutile with an input of 7 W/(m K), the strip model with uniform heat flux returns 7.03 W/(m K) from signals at 200 Hz and 2 kHz. Using the magnitude of the voltage instead of its in-phase part returns 7.23 W/(m K). With finite length, heater heat capacity and a local fin model of lead cooling included, the recovered value is 7.09 W/(m K). The fin model is only a rough estimate, because its cooling length is shorter than the thermal penetration depth in the substrate. It overstates the shift from lead cooling by about 0.2 percentage points.

## Numerical check

```python
"""Three-omega thermometry of a narrow metal line on a thick substrate.

Result under test: for current I0*cos(w*t), the in-phase third harmonic obeys
    k = -I0^3 R0 R' / (8 pi L dRe(V3)/dln(w))
k: substrate conductivity, R0: mean line resistance, R' = dR/dT, L: length.
Half-width b, diffusivity D, q = sqrt(2i w/D), x = |q b|^2 = 2 w b^2/D.
Temperature amplitude = P Z, P = I0^2 R0/2, Z = g/(pi k L).
All amplitudes are peak values, with time factor exp(+i n w t).
"""
import numpy as np
from scipy import constants as const
from scipy.special import kv

GAMMA = np.euler_gamma
PHASE = np.exp(1j * np.pi / 4)


def panel_rule(edges, order):
    """Composite Gauss-Legendre nodes and weights."""
    t, w = np.polynomial.legendre.leggauss(order)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    return ((mid[:, None] + half[:, None] * t).ravel(),
            (half[:, None] * w).ravel())


V_EDGES = np.concatenate(([0.0], np.geomspace(1e-5, 1, 40),
                          np.arange(2.0, 401.0)))
V_NODE, V_WEIGHT = panel_rule(V_EDGES, 10)
SINC2 = (np.sin(V_NODE) / V_NODE) ** 2


def g_fourier(x, loss=0.0):
    """Strip average from the Fourier solution; loss = h*b/k at the surface."""
    s = np.sqrt(V_NODE**2 + 1j * x)
    tail = 1 / (4 * V_EDGES[-1] ** 2)
    return np.sum(V_WEIGHT * SINC2 / (s + loss)) + tail


T_NODE, T_WEIGHT = panel_rule(np.array([0.0, 1.0]), 48)
U_NODE = T_NODE**3
U_WEIGHT = T_WEIGHT * 3 * T_NODE**2 * 2 * (1 - U_NODE)


def g_strip(qb):
    """Strip average as the mean of K0 over pairs of points on the strip."""
    qb = np.atleast_1d(np.asarray(qb, dtype=complex))
    return kv(0, 2 * qb[:, None] * U_NODE) @ U_WEIGHT


R_EDGES = np.concatenate(([0.0], np.geomspace(1e-4, np.pi, 12),
                          np.pi * np.arange(2, 401)))
R_NODE, R_WEIGHT = panel_rule(R_EDGES, 8)
TAIL_NODE, TAIL_WEIGHT = panel_rule(
    np.geomspace(R_EDGES[-1], 100 * R_EDGES[-1], 20), 6)


def g_rectangle(qb, b_over_length):
    """Average over a finite rectangle; length already scaled for anisotropy."""
    def inner(v):
        return g_strip(np.sqrt(qb**2 + (2 * v * b_over_length) ** 2 + 0j))
    main = np.sum(R_WEIGHT * (np.sin(R_NODE) / R_NODE) ** 2 * inner(R_NODE))
    tail = np.sum(TAIL_WEIGHT * inner(TAIL_NODE) / (2 * TAIL_NODE**2))
    return 2 / np.pi * (main + tail)


# Line source: diffusion equation and unit heat flux, by finite differences.
h = 1e-3
left, centre, right = kv(0, PHASE * np.array([1 - h, 1.0, 1 + h]))
laplacian = (left - 2 * centre + right) / h**2 + (right - left) / (2 * h)
assert abs(laplacian - PHASE**2 * centre) < 1e-5
r, h = 1e-4, 1e-6
flux = -r * (kv(0, PHASE * (r + h)) - kv(0, PHASE * (r - h))) / (2 * h)
assert abs(flux - 1) < 2e-4

# Strip average: two integral forms, asymptote, and slope with width term.
for x_test in (1e-3, 0.02, 0.5):
    assert abs(g_fourier(x_test) - g_strip(np.sqrt(x_test) * PHASE)[0]) < 1e-5
x_test = 1e-4
asymptote = -np.log(np.sqrt(x_test) * PHASE) + 1.5 - GAMMA
assert abs(g_fourier(x_test) - asymptote) < 3e-4
x_test, step = 0.01, 0.1
slope = (g_fourier(x_test * np.exp(step)).real
         - g_fourier(x_test * np.exp(-step)).real) / (2 * step)
width_term = np.pi * x_test / 24
assert abs(slope + 0.5 - width_term) < 0.05 * width_term


def g_isothermal(x, panels=200):
    """Strip at uniform temperature: solve for the unknown heat flux."""
    q = np.sqrt(x) * PHASE
    edge = -np.cos(np.pi * np.arange(panels + 1) / panels)
    mid, width = (edge[1:] + edge[:-1]) / 2, np.diff(edge)
    hi, lo = edge[1:] - mid[:, None], edge[:-1] - mid[:, None]
    log_part = hi * np.log(abs(hi)) - hi - lo * np.log(abs(lo)) + lo
    distance = abs(mid[:, None] - mid)
    np.fill_diagonal(distance, 1.0)
    smooth = kv(0, q * distance) + np.log(distance)
    np.fill_diagonal(smooth, -np.log(q / 2) - GAMMA)
    density = np.linalg.solve(smooth * width - log_part, np.ones(panels))
    return 1 / np.sum(density * width)


iso_1, iso_2 = g_isothermal(1e-4), g_isothermal(1e-3)
iso_constant = (iso_1 + np.log(0.01 * PHASE)).real
assert abs(iso_constant - (2 * np.log(2) - GAMMA)) < 3e-3
assert abs((iso_2 - iso_1).real / np.log(10) + 0.5) < 1e-3

# Insulated back face: slab Fourier solution against image sources.
x_test, depth = 0.0025, 20.0
s = np.sqrt(V_NODE**2 + 1j * x_test)
decay = np.exp(-2 * s * depth)
slab_extra = np.sum(V_WEIGHT * SINC2 * 2 * decay / (1 - decay) / s)
q_test = np.sqrt(x_test) * PHASE
images = 2 * np.sum(kv(0, 2 * np.arange(1, 40) * q_test * depth))
assert abs(slab_extra - images) < 2e-3 * abs(images)

# Line cooled at both ends: finite-difference fin against its mean value.
nodes, fin_ratio = 600, 0.05
dy = 1 / (nodes + 1)
fin = (np.eye(nodes) * (1 + 2 * (fin_ratio / dy) ** 2)
       - (np.eye(nodes, k=1) + np.eye(nodes, k=-1)) * (fin_ratio / dy) ** 2)
fin_mean = np.sum(np.linalg.solve(fin, np.ones(nodes))) * dy


def fin_factor(ratio):
    return 1 - 2 * ratio * np.tanh(1 / (2 * ratio))


assert abs(fin_mean - fin_factor(fin_ratio)) < 5e-4

# Example: copper line along c of rutile; rough typical material values.
k, k_axial, heat_cap = 7.0, 10.0, 2.9e6          # W/mK, W/mK, J/m3K
b, length, thick, depth = 2e-6, 2e-3, 0.2e-6, 0.5e-3
resistivity, tcr, cap_cu = 2.0e-8, 3.5e-3, 3.45e6
current, temperature = 10e-3, 300.0
boundary_g, surface_h = 1e8, 10.0                # W/m2K
freq = np.array([200.0, np.sqrt(200.0 * 2000.0), 2000.0])
diffusivity = k / heat_cap
area = 2 * b * thick
r0 = resistivity * length / area
r_prime = tcr * r0
power = current**2 * r0 / 2
omega = 2 * np.pi * freq
x = 2 * omega * b**2 / diffusivity
qb = np.sqrt(x) * PHASE
unit = 1 / (np.pi * k * length)
scaled_length = length * np.sqrt(k / k_axial)


def impedance(heating_omega):
    return unit * g_strip(np.sqrt(1j * heating_omega / diffusivity) * b)[0]


def simulated_v3(w, i0):
    """Third harmonic of I(t)R(t), including modulation of Joule power."""
    n = 64
    phase = 2 * np.pi * np.arange(n) / n
    z = {m: impedance(m * w) for m in (2, 4, 6, 8)}
    theta = np.zeros(n)
    for _ in range(15):
        heat = i0**2 * r0 * np.cos(phase) ** 2 * (1 + tcr * theta)
        spectrum = 2 * np.fft.fft(heat) / n
        theta = sum((z[m] * spectrum[m] * np.exp(1j * m * phase)).real
                    for m in z)
    voltage = i0 * np.cos(phase) * (r0 + r_prime * theta)
    return 2 * np.fft.fft(voltage)[3] / n


def k_two_point(signal):
    """Conductivity from in-phase signals at lowest and highest frequency."""
    log_slope = (signal[-1] - signal[0]) / np.log(freq[-1] / freq[0])
    return -current**3 * r0 * r_prime / (8 * np.pi * length * log_slope)


to_voltage = 0.5 * current * r_prime * power
z_strip = unit * g_strip(qb)
v3 = to_voltage * z_strip
k_width = k_two_point(v3.real)
width_bias = np.pi * (x[-1] - x[0]) / (12 * np.log(freq[-1] / freq[0]))
assert abs(k_width / k - 1 - width_bias) < 0.1 * width_bias

# Mixing factor and the first correction from the changing resistance.
weak, strong = 1e-3, 30e-3
weak_v3 = simulated_v3(omega[0], weak)
assert abs(weak_v3 / (0.25 * weak**3 * r0 * r_prime * z_strip[0]) - 1) < 1e-4
strong_v3 = simulated_v3(omega[0], strong)
strong_power = strong**2 * r0 / 2
gain = strong_v3 / (0.5 * strong * r_prime * strong_power * z_strip[0]) - 1
gain_formula = tcr * strong_power * (z_strip[0] + impedance(4 * omega[0]) / 2)
assert abs(gain - gain_formula) < 0.05 * abs(gain_formula)
k_feedback = k_two_point(
    np.array([simulated_v3(w, current) for w in omega]).real)

# Finite length and anisotropy: full rectangle against the end term.
g_rect = np.array([g_rectangle(z, b / scaled_length) for z in qb])
end_change = (g_rect - g_strip(qb))[0] - (g_rect - g_strip(qb))[-1]
end_formula = -(b / scaled_length) * (1 / qb[0] - 1 / qb[-1])
assert abs(end_change - end_formula) < 0.03 * abs(end_formula)
g_dc = g_rectangle(0.0, b / scaled_length).real
assert abs(g_dc - np.log(scaled_length / b) - 0.5) < 5e-3
z_rect = unit * g_rect
k_length = k_two_point(to_voltage * z_rect.real)

# Heater heat capacity and cooling through the leads.
heater_cap = cap_cu * area * length


def add_capacity(z):
    return z / (1 + 2j * omega * heater_cap * z)


lorenz = np.pi**2 / 3 * (const.k / const.e) ** 2
k_metal = lorenz * temperature / resistivity


def add_leads(z):
    fin_length = np.sqrt(k_metal * area * length * z)
    return z * fin_factor(fin_length / length)


k_capacity = k_two_point(to_voltage * add_capacity(z_strip).real)
k_leads = k_two_point(to_voltage * add_leads(z_strip).real)
k_combined = k_two_point(to_voltage * add_leads(add_capacity(z_rect)).real)
k_magnitude = k_two_point(abs(v3))
k_quadrature = -to_voltage / (4 * length * v3.imag)
assert abs(k_combined / k - 1) < 0.05
assert abs(k_quadrature[0] / k - 1) < 0.01
assert k_magnitude > 1.02 * k_width

fin_size = abs(np.sqrt(k_metal * area * length * z_strip[0]))
loss_change = abs(g_fourier(x[0], surface_h * b / k) / g_fourier(x[0]) - 1)
back_change = abs(2 * kv(0, 2 * qb[0] * depth / b) / g_strip(qb[0])[0])

print(f"substrate k across line (rough input) = {k:.2f} W/(m K)")
print(f"substrate k along line (rough input) = {k_axial:.2f} W/(m K)")
print(f"substrate heat capacity (rough) = {heat_cap/1e6:.2f} J/(cm3 K)")
print(f"substrate diffusivity = {diffusivity*1e4:.5f} cm2/s")
print(f"line width 2b = {2*b*1e6:.1f} um; half-width b = {b*1e6:.1f} um")
print(f"line length = {length*1e3:.1f} mm; thickness = {thick*1e9:.0f} nm")
print(f"substrate thickness = {depth*1e3:.1f} mm")
print(f"copper resistivity (rough) = {resistivity*1e8:.1f} uOhm cm")
print(f"R'/R0 (rough) = {tcr:.4f} 1/K")
print(f"copper heat capacity (rough) = {cap_cu/1e6:.2f} J/(cm3 K)")
print(f"temperature of use = {temperature:.0f} K")
print(f"R0 = {r0:.2f} Ohm; R' = {r_prime:.4f} Ohm/K")
print(f"peak current = {current*1e3:.1f} mA")
print(f"peak current density = {current/area/1e10:.3f} MA/cm2")
print(f"mean power P = {power*1e3:.3f} mW")
print(f"P/(pi k L) = {power*unit*1e3:.3f} mK")
for i, f in enumerate(freq):
    depth_um = np.sqrt(diffusivity / (2 * omega[i])) * 1e6
    print(f"f = {f:.1f} Hz: lambda = {depth_um:.2f} um, x = {x[i]:.5f}")
    theta_mk = power * z_strip[i] * 1e3
    print(f"  Theta: Re {theta_mk.real:.2f}, Im {theta_mk.imag:.2f} mK")
    print(f"  V3: Re {v3[i].real*1e6:.3f}, Im {v3[i].imag*1e6:.3f} uV")
    print(f"  k from out-of-phase V3 = {k_quadrature[i]:.3f} W/(m K)")
ideal_slope = -to_voltage * unit / 2
real_slope = (v3[-1] - v3[0]).real / np.log(freq[-1] / freq[0])
print(f"ideal slope dReV3/dln(w) = {ideal_slope*1e6:.3f} uV")
print(f"two-point slope, strip model = {real_slope*1e6:.3f} uV")
print(f"k recovered, strip model = {k_width:.3f} W/(m K)")
print(f"width bias: computed {100*(k_width/k-1):.3f} %")
print(f"width bias: formula {100*width_bias:.3f} %")
print(f"k recovered from magnitude of V3 = {k_magnitude:.3f} W/(m K)")
print("shifts of recovered k relative to strip model:")
print(f"  finite length, anisotropy = {100*(k_length/k_width-1):.3f} %")
print(f"  heater heat capacity = {100*(k_capacity/k_width-1):.3f} %")
print(f"  lead cooling, fin model = {100*(k_leads/k_width-1):.3f} %")
print(f"  resistance feedback = {100*(k_feedback/k_width-1):.3f} %")
print(f"k with width, length, capacity, leads = {k_combined:.3f} W/(m K)")
print(f"copper k from Wiedemann-Franz = {k_metal:.1f} W/(m K)")
print(f"lead cooling length at lowest f = {fin_size*1e6:.2f} um")
print(f"surface coefficient (rough, vacuum) = {surface_h:.0f} W/(m2 K)")
print(f"surface loss, relative change of Theta = {loss_change:.2e}")
print(f"back face, relative change of Theta = {back_change:.2e}")
print(f"interface conductance (rough) = {boundary_g/1e6:.0f} MW/(m2 K)")
print(f"interface drop = {power/(2*b*length*boundary_g)*1e3:.3f} mK")
print(f"steady rise, half-space estimate = {power*unit*g_dc*1e3:.1f} mK")
print(f"intercept constant, uniform flux = {1.5-GAMMA:.4f}")
print(f"intercept constant, isothermal strip = {iso_constant:.4f}")
print("done: every assertion held")
```

It prints:

```
substrate k across line (rough input) = 7.00 W/(m K)
substrate k along line (rough input) = 10.00 W/(m K)
substrate heat capacity (rough) = 2.90 J/(cm3 K)
substrate diffusivity = 0.02414 cm2/s
line width 2b = 4.0 um; half-width b = 2.0 um
line length = 2.0 mm; thickness = 200 nm
substrate thickness = 0.5 mm
copper resistivity (rough) = 2.0 uOhm cm
R'/R0 (rough) = 0.0035 1/K
copper heat capacity (rough) = 3.45 J/(cm3 K)
temperature of use = 300 K
R0 = 50.00 Ohm; R' = 0.1750 Ohm/K
peak current = 10.0 mA
peak current density = 1.250 MA/cm2
mean power P = 2.500 mW
P/(pi k L) = 56.841 mK
f = 200.0 Hz: lambda = 30.99 um, x = 0.00416
  Theta: Re 208.26, Im -44.50 mK
  V3: Re 182.226, Im -38.933 uV
  k from out-of-phase V3 = 7.023 W/(m K)
f = 632.5 Hz: lambda = 17.43 um, x = 0.01317
  Theta: Re 175.60, Im -44.25 mK
  V3: Re 153.654, Im -38.716 uV
  k from out-of-phase V3 = 7.063 W/(m K)
f = 2000.0 Hz: lambda = 9.80 um, x = 0.04165
  Theta: Re 143.09, Im -43.62 mK
  V3: Re 125.205, Im -38.165 uV
  k from out-of-phase V3 = 7.165 W/(m K)
ideal slope dReV3/dln(w) = -24.868 uV
two-point slope, strip model = -24.764 uV
k recovered, strip model = 7.029 W/(m K)
width bias: computed 0.421 %
width bias: formula 0.426 %
k recovered from magnitude of V3 = 7.229 W/(m K)
shifts of recovered k relative to strip model:
  finite length, anisotropy = 0.784 %
  heater heat capacity = -0.906 %
  lead cooling, fin model = 0.977 %
  resistance feedback = -0.180 %
k with width, length, capacity, leads = 7.089 W/(m K)
copper k from Wiedemann-Franz = 366.5 W/(m K)
lead cooling length at lowest f = 7.07 um
surface coefficient (rough, vacuum) = 10 W/(m2 K)
surface loss, relative change of Theta = 1.80e-05
back face, relative change of Theta = 1.45e-11
interface conductance (rough) = 100 MW/(m2 K)
interface drop = 3.125 mK
steady rise, half-space estimate = 411.0 mK
intercept constant, uniform flux = 0.9228
intercept constant, isothermal strip = 0.8091
done: every assertion held
```
